# Drain-coupling extraction corrected for barrier lowering

**Result.** Let the constant-current threshold of a dummy transistor, whose floating gate is contacted, fall with drain voltage as $V_{T0}-sV_D$. The floating-gate cell with the same channel then has a control-gate threshold $V_T$ that obeys

$$\frac{dV_T}{dV_D}=-\frac{a_D+s}{a_G},\qquad\text{so}\qquad a_D=-a_G\frac{dV_T}{dV_D}-s .$$

Here $a_G$ and $a_D$ are the capacitive coupling ratios of control gate and drain. The cell slope is first multiplied by $a_G$, which refers it to the floating gate. The dummy slope $s$ is then subtracted. Both relations keep their form for a p-channel cell when gate and drain voltages are all replaced by their magnitudes.

**Conventions and premises.**

- Source and body are at zero potential. $V_G$, $V_D$ and $V_F$ are the signed potentials of control gate, drain and floating gate.
- The floating gate couples to control gate, drain, source and body through constant capacitances $C_G$, $C_D$, $C_S$, $C_B$, all positive. Their sum is $C_T$, and $a_i=C_i/C_T$.
- $Q$ is the floating-gate charge, with the constant contact-potential terms included. It stays fixed during all threshold readings.
- Cell and dummy have the same drain current as a function of $V_F$ and $V_D$. At each $V_D$ used, one value of $V_F$ gives the reference current magnitude $I_r$.
- $U(V_D)$ is the dummy threshold, which is this value of $V_F$. $V_T(V_D)$ is the cell threshold, which is the control-gate voltage that gives the same $I_r$.
- The positive slopes are $s=-dU/dV_D$ and $m=-dV_T/dV_D$.

## Problem 1. Potential of the floating gate

Show that

$$V_F=a_GV_G+a_DV_D+\frac{Q}{C_T}.$$

**Solution.** The charge on the floating gate is the sum of the charges on its four capacitors:

$$Q=C_G(V_F-V_G)+C_D(V_F-V_D)+C_SV_F+C_BV_F .$$

Collecting the terms in $V_F$ gives

$$C_TV_F=C_GV_G+C_DV_D+Q .$$

Division by $C_T$ gives the stated potential. A drain step $\Delta V_D$ at fixed $V_G$ and $Q$ therefore moves the floating gate by $a_D\Delta V_D$. A control-gate step $-a_D\Delta V_D/a_G$ brings it back.

## Problem 2. Threshold of the cell

Show that the cell threshold follows from the dummy threshold through

$$V_T(V_D)=\frac{1}{a_G}\left[U(V_D)-a_DV_D-\frac{Q}{C_T}\right],$$

and derive the slope relation $m=(a_D+s)/a_G$.

**Solution.** At the cell threshold the current magnitude is $I_r$. Because cell and dummy share one current function, the floating gate of the cell must then be at $U(V_D)$. Setting $V_F=U(V_D)$ and $V_G=V_T(V_D)$ in the result of Problem 1 gives

$$U(V_D)=a_GV_T(V_D)+a_DV_D+\frac{Q}{C_T}.$$

Solving for $V_T$ gives the first claim. Differentiation at fixed $Q$ gives

$$\frac{dV_T}{dV_D}=\frac{1}{a_G}\left(\frac{dU}{dV_D}-a_D\right)=-\frac{a_D+s}{a_G}.$$

For $U=V_{T0}-sV_D$ with constant $s$, the cell threshold is the straight line

$$V_T=\frac{V_{T0}-Q/C_T}{a_G}-\frac{a_D+s}{a_G}V_D .$$

Two separate actions of the drain add up in this slope. The drain lifts the floating gate by $a_D$ per volt, and it lowers the floating-gate potential that the channel needs by $s$ per volt. Both are divided by $a_G$, because the control gate has to compensate them through its own coupling. The stored charge shifts the line and leaves its slope unchanged.

## Problem 3. What the dummy slope contains

Take as a model the n-channel subthreshold current

$$I=I_0\exp\left(\frac{V_F-V_0+\lambda V_D}{n\phi}\right)\left(1-e^{-V_D/\phi}\right),\qquad \phi=\frac{k_BT}{q},\quad V_D>0,$$

with constant $I_0$, $V_0$, $n$ and $\lambda$. The coefficient $\lambda$ describes barrier lowering. Show that the constant-current dummy slope is

$$s=\lambda+\frac{n}{e^{V_D/\phi}-1}.$$

**Solution.** Along the dummy threshold curve $\ln I$ is constant, hence

$$\frac{\partial\ln I}{\partial V_F}\,dU+\frac{\partial\ln I}{\partial V_D}\,dV_D=0,
\qquad
s=-\frac{dU}{dV_D}=\frac{\partial\ln I/\partial V_D}{\partial\ln I/\partial V_F}.$$

The two derivatives are

$$\frac{\partial\ln I}{\partial V_F}=\frac{1}{n\phi},\qquad
\frac{\partial\ln I}{\partial V_D}=\frac{\lambda}{n\phi}+\frac{1}{\phi}\,\frac{e^{-V_D/\phi}}{1-e^{-V_D/\phi}}
=\frac{\lambda}{n\phi}+\frac{1}{\phi\,(e^{V_D/\phi}-1)} .$$

Their ratio is the stated slope. Its second term comes from carriers that return from the drain, and it falls monotonically with $V_D$. Problem 2 uses the whole slope $s$, whatever its origin. Subtracting the measured dummy slope at the same $V_D$ and $I_r$ therefore removes both terms, and $a_D$ remains. The slope $s$ tends to the barrier-lowering coefficient $\lambda$ as $V_D/\phi$ grows without bound.

## Problem 4. Gate coupling from a second reference current

The correction needs $a_G$. Read both thresholds at two reference currents $I_1$ and $I_2$, at one drain voltage and one stored charge. Show that

$$a_G=\frac{U(I_2)-U(I_1)}{V_T(I_2)-V_T(I_1)} .$$

**Solution.** The threshold relation of Problem 2 holds for each reference current:

$$a_GV_T(I_j)=U(I_j)-a_DV_D-\frac{Q}{C_T},\qquad j=1,2 .$$

The last two terms are the same for both currents. Subtraction removes them:

$$a_G\left[V_T(I_2)-V_T(I_1)\right]=U(I_2)-U(I_1).$$

Two different currents at one $V_D$ require two different values of $V_F$, so neither difference vanishes and the quotient exists. It needs neither $a_D$ nor $s$. Four threshold readings thus supply the scale factor for the drain correction.

## Problem 5. Order of the operations and fitted slopes

(a) Find the error in $a_D$ if $s$ is omitted, and the error if $s$ is subtracted from $m$ before the multiplication by $a_G$.

(b) The thresholds are read at drain voltages $x_1,\dots,x_N$, at least two of them different. Show that the least-squares slopes of cell and dummy obey the same relation as the derivatives, even if $U(V_D)$ is curved, provided that both devices are read at the same drain voltages.

**Solution.** (a) Insert $m=(a_D+s)/a_G$. Omission of the dummy slope gives

$$a_Gm=a_D+s,$$

which is too large by $s$. Subtraction before scaling gives

$$a_G(m-s)=a_D+s-a_Gs=a_D+(1-a_G)s,$$

which is too large by $(1-a_G)s$. This error is positive, since $a_G<1$ and $s>0$. The sequence $a_Gm-s$ returns $a_D$.

(b) The least-squares slope of data $y_i$ is the linear expression

$$M[y]=\sum_i w_iy_i,\qquad w_i=\frac{x_i-\bar x}{\sum_j(x_j-\bar x)^2},$$

where $\bar x$ is the mean of the $x_i$. Its weights satisfy $\sum_iw_i=0$ and $\sum_iw_ix_i=1$. Apply $M$ to the threshold relation of Problem 2, taken at each $x_i$:

$$M[V_T]=\frac{1}{a_G}\left(M[U]-a_D\right).$$

The constant $Q/C_T$ has dropped out because the weights sum to zero. With $m=-M[V_T]$ and $s=-M[U]$ this is again $a_D=a_Gm-s$. The shape of $U$ has not been used. The shared drain voltages have been used, since the same weights act on both data sets.

For four voltages with equal spacing $h$, the deviations from the mean are $-3h/2$, $-h/2$, $h/2$ and $3h/2$, and their squares sum to $5h^2$. Hence

$$M[y]=\frac{3(y_4-y_1)+(y_3-y_2)}{10h}.$$

## Problem 6. The p-channel cell in magnitudes

In the threshold readings of the p-channel cell considered here, the gate and drain voltages are negative. Define $v_G=-V_G$, $v_D=-V_D$ and $v_F=-V_F$, and write the threshold magnitudes as $v_T=-V_T$ for the cell and $u=-U$ for the dummy. Let the dummy obey $u=v_{T0}-sv_D$ with $s>0$. Find $v_T(v_D)$.

**Solution.** Multiplying the result of Problem 1 by $-1$ gives

$$v_F=a_Gv_G+a_Dv_D-\frac{Q}{C_T}.$$

The coupling terms keep their signs and the charge term changes its sign. At threshold $v_F=u$ and $v_G=v_T$, so

$$v_T=\frac{v_{T0}+Q/C_T}{a_G}-\frac{a_D+s}{a_G}\,v_D .$$

The slope in magnitudes equals the slope in signed voltages, because numerator and denominator both change sign:

$$\frac{dv_T}{dv_D}=\frac{d(-V_T)}{d(-V_D)}=\frac{dV_T}{dV_D}=-\frac{a_D+s}{a_G}.$$

A more negative drain pulls the floating gate to a more negative potential, which turns the p-channel on. A smaller control-gate magnitude then suffices. Added electrons make $Q$ more negative and lower $v_T$ at every $v_D$, while the slope stays the same.

If one of the two voltages is entered as a magnitude and the other with its sign, the slope changes sign. Thresholds and drain voltages therefore have to be converted together.

## Problem 7. Extraction for a p-channel cell

A model p-channel cell and its dummy give the following exercise readings, all in magnitudes, at the first reference current. The last column is formed in the solution.

| $v_D$ (V) | dummy $u$ (V) | cell $v_T$ (V) | $a_Gv_T-u$ (mV) |
|---|---|---|---|
| 0.5 | 0.785 | 1.508 | 119.8 |
| 1.0 | 0.771 | 1.417 | 79.2 |
| 1.5 | 0.755 | 1.325 | 40.0 |
| 2.0 | 0.740 | 1.233 | -0.2 |

At the second reference current and $v_D=$ 1.0 V, the dummy reads 0.861 V and the cell 1.567 V. The error of each threshold reading is at most $e=$ 0.5 mV. The drain voltages are taken as error-free, and the temperature is 300 K.

(a) Extract $a_G$, $s$, $m$ and $a_D$. (b) Check that $s$ represents barrier lowering in the current model of Problem 3, with an assumed $n=$ 1.4. (c) Bound the error of $a_D$ to first order in $e$.

**Solution.** (a) The second current raises the dummy threshold by $d=$ 90 mV and the cell threshold by $D=$ 150 mV. Differences of magnitudes have the same ratio as differences of signed voltages, so Problem 4 gives

$$a_G=\frac{d}{D},$$

which is 0.600.

The spacing of the drain voltages is $h=$ 0.5 V. The four-point formula of Problem 5 gives $s=$ 30.2 mV/V for the dummy and $m=$ 183 mV/V for the cell. Referred to the floating gate, the cell slope is $a_Gm=$ 0.110. Subtracting the dummy slope leaves

$$a_D=a_Gm-s,$$

which is 0.0798.

The cell slope $m$ thus consists of a capacitive part $a_D/a_G=$ 133 mV/V and a dummy part $s/a_G=$ 50.3 mV/V. Without the dummy correction, the drain coupling would be read as 0.110. Subtraction before scaling would give 0.0919.

The last column of the table shows the same separation point by point. From Problem 6,

$$a_Gv_T-u=\frac{Q}{C_T}-a_Dv_D ,$$

in which the dummy threshold has cancelled. The least-squares slope of this column is $-a_D$, in agreement with the value above.

(b) Written with magnitudes, the model of Problem 3 gives the dummy slope $\lambda+n/(e^{v_D/\phi}-1)$. The second term is largest at the lowest drain magnitude, where it equals 5.6 × 10⁻⁹. The four-point slope is an average of the three interval slopes with weights $3/10$, $4/10$ and $3/10$. The contribution of the second term to the fitted $s$ therefore cannot exceed this value, which is less than a millionth of $s$. In this model, the subtracted slope is barrier lowering to that accuracy.

(c) Each threshold difference has an error of at most $2e$. To first order,

$$|\delta a_G|\le\frac{2e}{D}+\frac{d}{D^2}\,2e=\frac{2e}{D}(1+a_G).$$

In the four-point formula the absolute weights sum to $8/(10h)$, so

$$|\delta m|\le\frac{4e}{5h},\qquad |\delta s|\le\frac{4e}{5h}.$$

From $\delta a_D=m\,\delta a_G+a_G\,\delta m-\delta s$ follows

$$|\delta a_D|\le(1+a_G)\,e\left(\frac{2m}{D}+\frac{4}{5h}\right).$$

The bound is 0.0032. It is smaller than $s$ and also smaller than $(1-a_G)s$. The reading errors therefore cannot account, at this order, for the excess left by omitting the dummy slope or for the excess left by subtracting it before scaling.

The model cell has the drain coupling ratio $a_D=$ 0.0798 and the gate coupling ratio $a_G=$ 0.600, with barrier lowering removed from the former.